\section*{Peak Temperature of a Heated Filament with Equal Thermal Boundary Resistances}

\section{Problem}

In one kind of resistive memory cell, current can flow through a narrow conducting filament that joins two metal electrodes. The current heats the filament, and the heat that leaves through its ends must cross the contacts between filament and electrodes. Each contact has a thermal boundary resistance, the ratio of the temperature step at the contact to the heat flowing through it.

Model the filament as a straight rod of length $L$, cross-section $A$ and constant thermal conductivity $k$. A total electrical power $P$ is released uniformly along it. No heat leaves through the side. Each end is connected through the same boundary resistance $R_b$ to an electrode held at the temperature $T_0$. The state is steady, and no heat is generated at the contacts themselves.

Define the end-to-end thermal resistance of the filament and the resistance of one boundary by
\begin{equation}
R_f=\frac{L}{kA},\qquad R_b=\frac{r_b}{A},
\label{eq:defs}
\end{equation}
where $r_b$ is the boundary resistance for unit area. Both $R_f$ and $R_b$ are in kelvin per watt; neither is an electrical resistance.

\begin{enumerate}
\item Estimate the largest temperature rise above $T_0$ by scaling.
\item Find it exactly within the model, in terms of $P$, $R_f$ and $R_b$, and say where it occurs.
\item Compare the two for a filament with $L=10$ nm, radius $a=20$ nm, $k=1.5$ W/(m\,K), $r_b=2$ m$^2$\,K/GW, a voltage of 0.30 V across the filament, a current of 1.00 mA and $T_0=300$ K.
\item Find what changes if the two boundary resistances differ, and how far effects outside the model move the number.
\end{enumerate}

\section{First estimate by scaling}

The two ends are equivalent, so half of the power should leave through each. Heat released near the middle crosses half of the filament, with resistance $R_f/2$, and then one boundary, with resistance $R_b$. If the whole flow $P/2$ is sent along this path, the temperature rise is
\begin{equation}
\Delta T_{\rm est}=\frac P2\left(\frac{R_f}{2}+R_b\right)
=P\left(\frac{R_f}{4}+\frac{R_b}{2}\right).
\label{eq:estimate}
\end{equation}
The weak point is visible at once. Heat released near an end does not cross half of the filament, so the first term must be too large. The second term has no such defect, because all heat leaving at one end crosses the whole of that boundary.

\section{Exact solution}

\subsection{Heat balance}

Let $x$ run from the left end to the right end, let $s=x/L$, and let $\theta(s)=T(s)-T_0$ be the temperature rise. A prime denotes $d/ds$. Fourier's law gives the heat flow towards increasing $s$,
\begin{equation}
Q(s)=-kA\frac{d\theta}{dx}=-\frac{kA}{L}\,\theta'(s)=-\frac{\theta'(s)}{R_f}.
\label{eq:flow}
\end{equation}
A slice of width $ds$ releases the power $P\,ds$. In the steady state this equals the outflow minus the inflow, $Q(s+ds)-Q(s)$. Hence $Q'=P$, and with (\ref{eq:flow})
\begin{equation}
\theta''(s)=-PR_f.
\label{eq:ode}
\end{equation}
Integrating twice gives
\begin{align}
\theta'(s)&=c_1-PR_f\,s,\label{eq:slope}\\
\theta(s)&=c_0+c_1s-\tfrac12PR_f\,s^2.\label{eq:general}
\end{align}

\subsection{End conditions}

At the left end heat leaves towards decreasing $s$, so the outward flow is $-Q(0)=\theta'(0)/R_f$. At the right end it is $Q(1)=-\theta'(1)/R_f$. Each outward flow equals the temperature step at that end divided by $R_b$:
\begin{equation}
\frac{\theta'(0)}{R_f}=\frac{\theta(0)}{R_b},\qquad
-\frac{\theta'(1)}{R_f}=\frac{\theta(1)}{R_b}.
\label{eq:bc}
\end{equation}
The first condition, with $\theta'(0)=c_1$ and $\theta(0)=c_0$, gives
\begin{equation}
c_0=\frac{R_b}{R_f}\,c_1 .
\label{eq:c0}
\end{equation}
In the second, $\theta'(1)=c_1-PR_f$ and $\theta(1)=c_0+c_1-PR_f/2$. Multiplying it by $R_b$ and inserting (\ref{eq:c0}),
\begin{equation}
PR_b-\frac{R_b}{R_f}c_1=\frac{R_b}{R_f}c_1+c_1-\frac{PR_f}{2}.
\end{equation}
Collecting the terms with $c_1$ on the right,
\begin{equation}
\frac P2\left(R_f+2R_b\right)=c_1\,\frac{R_f+2R_b}{R_f}.
\end{equation}
The common factor is positive and cancels, so
\begin{equation}
c_1=\frac{PR_f}{2},\qquad c_0=\frac{PR_b}{2}.
\end{equation}
The outward flow at the left is $c_1/R_f=P/2$. The equal division of the power, assumed in the estimate, is now a result.

\subsection{Profile and peak}

Equation (\ref{eq:general}) becomes
\begin{equation}
\theta(s)=\frac{PR_b}{2}+\frac{PR_f}{2}\,s(1-s).
\label{eq:profile}
\end{equation}
Its slope, $PR_f(1-2s)/2$, vanishes at $s=1/2$ and nowhere else. Since $\theta''<0$ everywhere, this point is the maximum. There $s(1-s)=1/4$, and
\begin{equation}
\boxed{\;\Delta T_{\rm peak}=P\left(\frac{R_f}{8}+\frac{R_b}{2}\right)\;}
\label{eq:result}
\end{equation}
The peak rise is the power times the sum of one eighth of the filament resistance and one half of one boundary resistance.

Both factors can be read from the heat flow. Each boundary carries $P/2$, which gives $R_b/2$. Inside the filament the flow is zero at the middle and grows linearly to $P/2$ at the end. Its mean over the half filament is $P/4$, and the resistance of that half is $R_f/2$; their product is $PR_f/8$.

The mean rise follows from (\ref{eq:profile}) with $\int_0^1s(1-s)\,ds=1/2-1/3=1/6$:
\begin{equation}
\overline{\Delta T}=P\left(\frac{R_f}{12}+\frac{R_b}{2}\right).
\label{eq:mean}
\end{equation}

\subsection{Limits}

For $R_b\to0$ the ends sit at $T_0$ and the peak rise is $PR_f/8$. For $R_b\gg R_f$ the filament is nearly isothermal, at a rise close to $PR_b/2$. This is the power times the resistance of two equal boundaries in parallel.

The two parts of (\ref{eq:result}) are equal when $R_b=R_f/4$. With (\ref{eq:defs}) the area cancels, and the condition becomes a length,
\begin{equation}
L_{\rm eq}=4kr_b .
\label{eq:length}
\end{equation}
In a shorter filament, with $k$ and $r_b$ held fixed, the boundaries contribute more than the interior.

The dependence on length also depends on what the circuit holds fixed. Let $\sigma$ be the electrical conductivity, taken as constant. At fixed voltage $V$ across the filament, $P=V^2\sigma A/L$, so
\begin{equation}
\Delta T_{\rm peak}=V^2\sigma\left(\frac{1}{8k}+\frac{r_b}{2L}\right).
\end{equation}
The interior part is independent of length, and the boundary part grows as the filament is shortened. At fixed current $I$, $P=I^2L/(\sigma A)$, and
\begin{equation}
\Delta T_{\rm peak}=\frac{I^2}{\sigma A^2}\left(\frac{L^2}{8k}+\frac{Lr_b}{2}\right),
\end{equation}
so both parts fall as the filament is shortened. In neither case does the area enter the parenthesis.

\section{Comparison for the given filament}

The power is $P=0.30\ \mathrm{V}\times1.00\ \mathrm{mA}=300\ \mu$W and the cross-section is $A=\pi a^2=1256.6$ nm$^2$. The resistances are
\begin{align}
R_f&=\frac{10\times10^{-9}}{1.5\times1.2566\times10^{-15}}\ \frac{\rm K}{\rm W}=5.305\ \frac{\rm K}{\mu\rm W},\\
R_b&=\frac{2\times10^{-9}}{1.2566\times10^{-15}}\ \frac{\rm K}{\rm W}=1.592\ \frac{\rm K}{\mu\rm W}.
\end{align}
The exact result of the model is
\begin{equation}
\Delta T_{\rm peak}=\frac{300\times5.305}{8}\ {\rm K}+\frac{300\times1.592}{2}\ {\rm K}
=199\ {\rm K}+239\ {\rm K}=438\ {\rm K},
\end{equation}
so the peak temperature is about 738 K. The boundaries supply 54.5\,\% of the rise. This agrees with (\ref{eq:length}): $L_{\rm eq}=4\times1.5\times2$ nm $=12$ nm, slightly more than the actual length.

The scaling estimate (\ref{eq:estimate}) gives $398+239=637$ K, which is 1.45 times the exact value. In general, with $\beta=R_b/R_f$,
\begin{equation}
\frac{\Delta T_{\rm est}}{\Delta T_{\rm peak}}
=\frac{1/4+\beta/2}{1/8+\beta/2}=\frac{2+4\beta}{1+4\beta}.
\end{equation}
This ratio falls from 2 at $\beta=0$ towards 1 for large $\beta$; here $\beta=0.30$. The estimate is right in the boundary term and twice too large in the interior term. It is the correct answer to another problem, in which all the power is released at the midpoint: the flow is then $P/2$ throughout each half. Spreading the source uniformly halves the mean flow and hence the interior drop.

Cooling at both ends matters for both terms. If one end were thermally insulated, the flow would grow linearly from zero there to $P$ at the other end. Its mean $P/2$ would cross the whole filament and the full $P$ one boundary, so the rise would be $P(R_f/2+R_b)=1273$ K.

The formula was also tested against a heat balance on 2001 cells, which does not presuppose a parabolic profile. For $R_b/R_f=0$, 0.05, 0.25, 1 and 20 the largest relative deviation of the peak was $2.5\times10^{-7}$.

\section{Unequal boundaries}

Let the boundary resistances be $R_1$ on the left and $R_2$ on the right, and let $f$ be the fraction of the power that leaves on the left. The outward flow there is $fP=c_1/R_f$, and the temperature step is $fPR_1=c_0$. Thus
\begin{equation}
\theta(s)=fPR_1+fPR_f\,s-\tfrac12PR_f\,s^2 .
\label{eq:uneq}
\end{equation}
The remaining power $(1-f)P$ leaves on the right, so $\theta(1)=(1-f)PR_2$. Dividing by $P$,
\begin{equation}
fR_1+fR_f-\frac{R_f}{2}=(1-f)R_2
\quad\Rightarrow\quad
f=\frac{R_f/2+R_2}{R_f+R_1+R_2}.
\label{eq:f}
\end{equation}
The slope of (\ref{eq:uneq}) is $PR_f(f-s)$, so the peak lies at $s=f$. Since $0<f<1$, it is inside the filament, displaced towards the end with the larger boundary resistance. Its height is
\begin{equation}
\Delta T_{\rm peak}=P\left(fR_1+\tfrac12f^2R_f\right).
\label{eq:uneqpeak}
\end{equation}
For $R_1=R_2=R_b$, (\ref{eq:f}) gives $f=1/2$ and (\ref{eq:uneqpeak}) returns (\ref{eq:result}).

To see the effect of asymmetry alone, hold $P$, $R_f$ and the sum $S=R_1+R_2$ fixed. From (\ref{eq:f}), $R_2=f(R_f+S)-R_f/2$, and so $R_1=S-R_2=S+R_f/2-f(R_f+S)$. Inserting this in (\ref{eq:uneqpeak}),
\begin{align}
\frac{\Delta T_{\rm peak}}{P}
&=f\left(S+\frac{R_f}{2}\right)-f^2(R_f+S)+\frac{f^2R_f}{2}\nonumber\\
&=\left(S+\frac{R_f}{2}\right)f(1-f).
\end{align}
The product $f(1-f)$ is largest at $f=1/2$. At fixed sum, equal boundaries therefore give the hottest peak. With $R_1=0.5R_b$ and $R_2=1.5R_b$ the example has $f=0.594$ and a peak rise of 422 K, against 438 K for equal boundaries.

\section{The model beside a real cell}

The parameters are rough values for a wide filament in a tantalum-oxide memory cell. They imply an electrical resistance of $0.30\ {\rm V}/1.00\ {\rm mA}=300\ \Omega$. The mean field is 0.3 MV/cm and the current density 80 MA/cm$^2$. The thermal conductivity and boundary resistance are uncertain, and the result depends on both: halving $r_b$ gives a rise of 318 K and doubling it 676 K, while doubling $k$ gives 338 K and halving it 637 K. The computed temperature is a property of the model, not a measured one. Real cells also break the assumptions of an insulated side and of electrodes at $T_0$. Unless a combination is named, the estimates below change one assumption at a time; they need not add up.

\paragraph{Side loss.} Surround the filament with oxide of conductivity 1.0 W/(m\,K) out to a radius of 60 nm, in perfect thermal contact with the filament and with the same $r_b$ towards the electrodes. Let no heat cross the outer surface of the oxide. A numerical solution of the axisymmetric heat equation gives a peak rise on the axis of 420 K, 4\,\% below the formula. The mean rise of the filament suffers more: it falls from 371 K, the value of (\ref{eq:mean}), to 294 K, and 79\,\% of the power still leaves by the filament's own ends.

A radial decay length explains the difference. Let $\bar\theta(r)$ be the rise averaged over the length at radius $r$, and suppose that the profile along the filament keeps its shape. By (\ref{eq:mean}), written for unit area, the flow to both electrodes is $\bar\theta/(r_b/2+L/12k)$. Balancing a radial disturbance against this loss, $kL\nabla_r^2\bar\theta=\bar\theta/(r_b/2+L/12k)$, gives the decay length
\begin{equation}
\lambda=\sqrt{\frac{kLr_b}{2}+\frac{L^2}{12}}
=\sqrt{15.0+8.3}\ {\rm nm}\approx4.8\ {\rm nm}.
\end{equation}
The axis lies about four decay lengths from the side and hardly feels the oxide. A filament of radius 5 nm has no such protection. At the same heating per volume, $PR_f$ and $PR_b$ are unchanged and the formula still gives 438 K, but the calculation with oxide gives 197 K. The insulated-side result thus requires $a\gg\lambda$ or a much poorer thermal conductor around the filament. For the 5 nm radius, oxide of 0.1 W/(m\,K) still gives only 354 K and oxide of 0.03 W/(m\,K) gives 405 K; with oxide of 1.0 W/(m\,K), a boundary resistance equal to $r_b$ at the side wall raises 197 K to 236 K. Since $\lambda$ grows with $r_b$, a larger boundary resistance also weakens the assumption: for the 20 nm radius with $r_b=5$ and 10 m$^2$\,K/GW the axis rise lies 11\,\% and 22\,\% below the formula.

\paragraph{Spreading in the electrodes.} An electrode warms near the contact. Take it as a half-space of conductivity $k_{\rm el}=40$ W/(m\,K) that receives the uniform flux $q=P/(2A)$ over the contact disc. A point source of power $p$ on the surface raises the temperature at distance $r$ by $p/(2\pi k_{\rm el}r)$. Summing rings gives at the centre
\begin{equation}
\int_0^a\frac{q\,2\pi r\,dr}{2\pi k_{\rm el}r}=\frac{qa}{k_{\rm el}}=60\ {\rm K}.
\end{equation}
This is about 14\,\% of the peak rise; when filament and electrodes are solved together, the peak goes up by 56 K, or 13\,\%. It acts like an increase of $R_b$, though not a uniform one, since the rise is smaller towards the rim of the disc. The term scales as $1/k_{\rm el}$, and a thin film backed by oxide spreads heat less well than a half-space: with both electrodes laterally unbounded films 30 nm thick, each backed by 100 nm of oxide of conductivity 1.4 W/(m\,K) whose far face is at $T_0$, the peak goes up by about 85 K for $k_{\rm el}=40$ W/(m\,K) and by about 200 K for $k_{\rm el}=15$ W/(m\,K). Films of small lateral extent spread heat still less well: for isolated discs of radius 100 nm surrounded by that oxide, with no metal lead to carry heat away, the steady shifts are about 175 K and 265 K.

\paragraph{Varying conductivities.} The current and voltage imply $\sigma=IL/(VA)=265$ S/cm. By the Wiedemann--Franz law electrons then carry 0.194 W/(m\,K) of the thermal conductivity at 300 K. This is only a rough guide, since 265 S/cm lies near the lower limit of metallic conduction, where the free-electron Lorenz number need not hold: the free-electron mean free path comes out near 0.3 nm, an atomic spacing, for a carrier density of $10^{21}$ cm$^{-3}$, and shorter for higher densities. If $k=1.5$ W/(m\,K) is the value at 300 K and the electronic part grows in proportion to the absolute temperature at fixed $\sigma$, the peak rise drops to 413 K. If instead $\sigma$ is thermally activated with an energy of 0.020 eV, the hot centre conducts better and, since the current is the same everywhere, is heated less: its heating is 0.892 of that at the ends. At the same total power the rise is 434 K. This mild cooling belongs to the rod with an insulated side. With the oxide around it the rim of the filament is cooler than the axis, activated conduction draws the current towards the axis, and at the same total power the axis rise goes up instead: from 420 K to 430 K for 0.020 eV and to about 535 K for 0.10 eV, with strong constriction of the current for larger energies. These values hold $k$ fixed. If the electronic part of $k$ follows the local product $\sigma T$ by the Wiedemann--Franz law, on top of a fixed 1.306 W/(m\,K), the hot axis also conducts heat better, and the axis rise is 396 K without activation and 466 K for 0.10 eV.

\paragraph{Heat at the contacts.} With a Seebeck coefficient of 20 $\mu$V/K the current releases $20\ \mu{\rm V/K}\times539\ {\rm K}\times1.00\ {\rm mA}=10.8\ \mu$W at one contact and, to first order, absorbs as much at the other. With this heat placed on the filament side of the boundaries, the ends differ by $\delta=21.4$ K, yet the peak rise changes by less than 1 K. The disturbance is linear in $s$ and vanishes at the midpoint. Added to a parabola of height $D=PR_f/8$, the term $\delta(1/2-s)$ raises the maximum by $\delta^2/(16D)=0.14$ K. A second term of the same order arises because the two contacts differ in temperature by $\delta$: the heat released exceeds the heat absorbed by $20\ \mu{\rm V/K}\times21.4\ {\rm K}\times1.00\ {\rm mA}=0.43\ \mu$W, which adds $0.43\times1.592/2\ {\rm K}=0.34$ K. The total change is about $+0.5$ K at fixed Joule power, and about $-0.1$ K if the total power $VI$ is held fixed instead. These changes grow roughly as the square of the Seebeck coefficient; for 100 $\mu$V/K the first is about $+12$ K. Joule heat at the contacts acts differently. A power $P_c$ released in equal halves on the filament side of the two boundaries crosses no part of the interior, so it adds $P_cR_b/2$ and nothing to the $R_f$ term.

\paragraph{Time.} With a heat capacity of 3.0 J/(cm$^3$\,K) and electrodes held at $T_0$, the slowest thermal time constant of the filament is 48 ps. The steady result therefore applies to this filament during pulses of a nanosecond or longer. The slower warming of oxide and electrodes is not included in that time. With 3.0 J/(cm$^3$\,K) for the electrodes and 1.6 J/(cm$^3$\,K) for the backing oxide, the electrode shift reached after 1 ns is about 53 K of 56 K for the half-space, but only about four fifths of the steady value for the unbounded thin films, and about 80 K of 175 K and 160 K of 265 K for the discs.

For these parameters, including a half-space electrode with $k_{\rm el}=40$ W/(m\,K), a change of $r_b$ by a factor of two moves the peak rise more than any single neglected effect estimated here. This ranking is not general: with a half-space of $k_{\rm el}$ near 20 W/(m\,K) the spreading term is about as large as the 119 K change from halving $r_b$, and with poorer conductors, or with the isolated disc electrodes in the steady state, it is larger. Side loss combined with an activation energy of 0.10 eV puts the axis rise about 100 K above the formula at fixed $k$, but only about 30 K above it if the electronic part of $k$ follows the local $\sigma T$; larger energies raise it further in both cases. For the filament of radius 5 nm the side loss is about as large as the effect of doubling $r_b$ in the formula. The numerical output that follows lists the main values of the basic example and some of the single-effect estimates; its Peltier line contains only the 0.14 K term.

\section*{Table of computed values}
\begin{verbatim}
largest relative deviation, heat balance vs formula: 2.5e-07
filament length: 10.0 nm
filament radius: 20.0 nm
filament cross-section: 1256.6 nm^2
filament thermal conductivity: 1.50 W/(m K)
boundary resistance for unit area: 2.00 m^2 K/GW
voltage across filament: 0.30 V
current: 1.00 mA
sink temperature: 300.0 K
heating power P: 300.0 uW
filament thermal resistance R_f: 5.305 K/uW
one boundary resistance R_b: 1.592 K/uW
interior part P R_f/8: 198.9 K
boundary part P R_b/2: 238.7 K
peak rise, formula: 437.7 K
peak rise, heat balance: 437.7 K
peak temperature: 737.7 K
boundary share of peak rise: 54.5 %
P (R_f/8 + R_b), only the boundary part doubled: 676.4 K
length for equal parts, 4 k r_b: 12.0 nm
peak rise with r_b halved: 318.3 K
peak rise with r_b doubled: 676.4 K
unequal ends 0.5 R_b and 1.5 R_b: left share f: 0.5938 
unequal ends: peak rise: 422.3 K
oxide thermal conductivity: 1.00 W/(m K)
with side loss: peak rise on axis: 420 K
insulated side: mean filament rise: 371 K
with side loss: mean filament rise: 294 K
with side loss: power leaving by filament ends: 79 %
narrow filament radius, same heating density: 5.0 nm
narrow filament with side loss: axis rise: 197 K
electrode thermal conductivity: 40.0 W/(m K)
electrode surface rise at disc centre, uniform flux: 60 K
electrical conductivity implied: 265 S/cm
electronic part of k at sink temperature: 0.194 W/(m K)
peak rise with k growing with temperature: 413 K
activation energy of conduction: 0.020 eV
centre-to-end ratio of heating: 0.892 
peak rise with uneven heating: 434 K
Seebeck coefficient: 20.0 uV/K
Peltier power at each contact: 10.8 uW
end-to-end temperature difference from Peltier: 21.4 K
peak rise with Peltier heat: 437.8 K
heat capacity per volume: 3.0 J/(cm^3 K)
slowest thermal time constant: 48 ps
\end{verbatim}
